# Low-frequency noise from tunnelling traps with widely spread relaxation times: a program that tests the result

```python
"""
Result under test: two-state fluctuators of equal variance, with relaxation
times tau distributed as 1/tau on [tau1, tau2], have the one-sided spectrum
    S(f) = 2 var/(pi f L) [arctan(w tau2) - arctan(w tau1)],
    w = 2 pi f,  L = ln(tau2/tau1),  var = total variance,
which is close to var/(f L) for f1 << f << f2, with the cutoffs
f1 = 1/(2 pi tau2) and f2 = 1/(2 pi tau1).
The 1/tau law comes from tunnelling to traps uniform in depth x:
    tau = tau1 exp(2 kappa (x - x1)),  kappa = sqrt(2 m U) in atomic units.
For traps also uniform in energy, the capture rate is assumed not to depend
on trap energy. Then tau1 and tau2 are capture times and the
relaxation time is the filling p times the capture time.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, eigh_tridiagonal
from scipy.special import expit

# ---------- model parameters ----------
barrier_eV = 3.0
mass = 0.5                       # in electron masses
x1, x2 = 0.0, 20.0               # trap depths, angstrom
tau1 = 1e-8                      # s
temperature = 300.0              # K
area = 1e10                      # angstrom^2
trap_density = 1e-7              # 1/(eV angstrom^3)

hartree_eV = const.physical_constants["Hartree energy in eV"][0]
bohr_A = const.physical_constants["Bohr radius"][0] / const.angstrom
kT = const.k * temperature / const.e
decay = 2 * np.sqrt(2 * mass * barrier_eV / hartree_eV) / bohr_A  # 2 kappa
L = decay * (x2 - x1)
tau2 = tau1 * np.exp(L)
f1, f2 = 1 / (2 * np.pi * tau2), 1 / (2 * np.pi * tau1)
f_mid = np.sqrt(f1 * f2)


# ---------- derived formulas ----------
def spectrum_formula(f, var=1.0):
    w = 2 * np.pi * f
    return 2 * var / (np.pi * f * L) * (np.arctan(w * tau2) - np.arctan(w * tau1))


def exponent_formula(f):
    a1, a2 = 2 * np.pi * f * tau1, 2 * np.pi * f * tau2
    return 1 - (a2 / (1 + a2**2) - a1 / (1 + a1**2)) / (np.arctan(a2) - np.arctan(a1))


def F(a):
    return np.arctan(a) - np.log1p(a * a) / (2 * a)


def number_spectrum_formula(f):
    w = 2 * np.pi * f
    central = area * trap_density * kT / (decay * f)
    return central * (2 / np.pi) * (F(w * tau2) - F(w * tau1))


# ---------- direct sums over traps ----------
nodes, weights = np.polynomial.legendre.leggauss(400)


def depth_sum(f, lo=x1, hi=x2, tilt=0.0):
    """Average over uniform depth of Lorentzians of unit variance.
    A nonzero tilt multiplies the trap density by (tau/tau1)**tilt."""
    x = 0.5 * (hi + lo) + 0.5 * (hi - lo) * nodes
    tau = tau1 * np.exp(decay * (x - x1))
    lorentzian = 4 * tau / (1 + (2 * np.pi * f * tau) ** 2)
    integral = 0.5 * (hi - lo) * np.sum(weights * lorentzian * (tau / tau1) ** tilt)
    return integral / (x2 - x1)


def depth_energy_sum(f):
    """Sum over traps uniform in depth and energy, with detailed balance."""
    x = 0.5 * (x2 + x1) + 0.5 * (x2 - x1) * nodes
    capture_rate = np.exp(-decay * (x - x1))[:, None] / tau1
    s, ds = np.linspace(-40, 40, 801, retstep=True)     # (E - mu)/kT
    emission_rate = capture_rate * np.exp(s)[None, :]
    tau = 1 / (capture_rate + emission_rate)
    variance = (expit(s) * expit(-s))[None, :]
    lorentzian = 4 * variance * tau / (1 + (2 * np.pi * f * tau) ** 2)
    over_energy = lorentzian.sum(axis=1) * ds * kT
    return area * trap_density * 0.5 * (x2 - x1) * np.sum(weights * over_energy)


def exponent_numeric(f, tilt=0.0):
    h = 1e-3
    up = depth_sum(f * np.exp(h), tilt=tilt)
    down = depth_sum(f * np.exp(-h), tilt=tilt)
    return -np.log(up / down) / (2 * h)


# ---------- test: one trap, from its master equation ----------
c_rate, e_rate = 0.7, 1.9
generator = np.array([[-c_rate, e_rate], [c_rate, -e_rate]])
p_filled = expm(generator * 100.0)[1, 0]
tau_one = 1 / (c_rate + e_rate)


def covariance(t):
    return p_filled * expm(generator * t)[1, 1] - p_filled**2


assert abs(p_filled - c_rate / (c_rate + e_rate)) < 1e-10
var_one = c_rate * e_rate / (c_rate + e_rate) ** 2
for t in (0.0, 0.3, 1.1):
    assert abs(covariance(t) - var_one * np.exp(-t / tau_one)) < 1e-10
for w in (0.5, 2.6, 8.0):
    transform = 4 * quad(covariance, 0, 40 * tau_one, weight="cos", wvar=w)[0]
    assert abs(transform / (4 * var_one * tau_one / (1 + (w * tau_one) ** 2)) - 1) < 1e-6

# ---------- test: decay of a bound state inside a barrier ----------
step = 0.02                                             # bohr
z = step * np.arange(1, 4501)
well_width, wall = 28.0, 3.5 / hartree_eV
potential = np.where(z > well_width, wall, 0.0)
kinetic = 1 / (2 * mass * step**2)
energy, state = eigh_tridiagonal(2 * kinetic + potential,
                                 -kinetic * np.ones(len(z) - 1),
                                 select="i", select_range=(0, 0))
i, j = np.searchsorted(z, [well_width + 3, well_width + 15])
slope = -np.log(state[j, 0] ** 2 / state[i, 0] ** 2) / (z[j] - z[i])
assert abs(slope / (2 * np.sqrt(2 * mass * (wall - energy[0]))) - 1) < 1e-4

# ---------- test: uniform depth gives the 1/tau density ----------
count = 200000
depths = x1 + (x2 - x1) * (np.arange(count) + 0.5) / count
edges = np.geomspace(tau1, tau2, 201)
hist, _ = np.histogram(tau1 * np.exp(decay * (depths - x1)), bins=edges)
density = hist / (count * np.diff(edges))
centres = np.sqrt(edges[1:] * edges[:-1])
# finite bin width and whole-number counts limit the agreement
assert np.max(np.abs(density * centres * L - 1)) < 5e-3

# ---------- test: spectrum, error bound, limits, exponent, power ----------
for f in np.geomspace(f1 / 1e3, f2 * 1e3, 25):
    assert abs(depth_sum(f) / spectrum_formula(f) - 1) < 1e-8
for f in np.geomspace(f1, f2, 15):
    w = 2 * np.pi * f
    deficit = 1 - f * L * depth_sum(f)
    bound = (2 / np.pi) * (1 / (w * tau2) + w * tau1)
    assert 0 < deficit < bound + 1e-10                  # slack for round-off
    assert abs(exponent_numeric(f) - exponent_formula(f)) < 1e-5
plateau = 4 * (tau2 - tau1) / L
assert abs(depth_sum(f1 / 1e3) / plateau - 1) < 1e-5
f_far = 1e3 * f2
tail = 4 * (1 / tau1 - 1 / tau2) / (L * (2 * np.pi * f_far) ** 2)
assert abs(depth_sum(f_far) / tail - 1) < 1e-5
assert abs(exponent_numeric(f_mid) - 1) < 1e-8
assert abs(exponent_numeric(f1 / 1e3)) < 1e-4
assert abs(exponent_numeric(f_far) - 2) < 1e-4
log_f, d_log = np.linspace(np.log(f1) - 25, np.log(f2) + 25, 3001, retstep=True)
power = sum(np.exp(u) * depth_sum(np.exp(u)) for u in log_f) * d_log
assert abs(power - 1) < 1e-7

# ---------- test: a different density gives a different exponent ----------
tilts = (-0.2, 0.2)
tilted = [exponent_numeric(f_mid, tilt=d) for d in tilts]
for d, value in zip(tilts, tilted):
    assert abs(value - (1 + d)) < 1e-3                  # finite range of tau

# ---------- test: which depths matter at 1 Hz ----------
f_ex = 1.0
w_ex = 2 * np.pi * f_ex
x_sensed = x1 + np.log(1 / (w_ex * tau1)) / decay
tau_grid = tau1 * np.exp(decay * (depths - x1))
x_peak = depths[np.argmax(tau_grid / (1 + (w_ex * tau_grid) ** 2))]
assert abs(x_peak - x_sensed) < 1e-3
decade_depth = np.log(10) / decay
share = depth_sum(f_ex, x_sensed - decade_depth / 2,
                  x_sensed + decade_depth / 2) * f_ex * L
root = np.sqrt(10)
assert abs(share - (2 / np.pi) * (np.arctan(root) - np.arctan(1 / root))) < 1e-8

# ---------- test: traps spread in energy as well ----------
for f in (f1 / 10, f1, 10 * f1, f_ex, f_mid, f2, 10 * f2):
    assert abs(depth_energy_sum(f) / number_spectrum_formula(f) - 1) < 1e-7
S_central = area * trap_density * kT / (decay * f_ex)
S_full = depth_energy_sum(f_ex)
a1, a2 = w_ex * tau1, w_ex * tau2
deficit_energy = 1 - S_full / S_central
leading = (2 / np.pi) * ((1 + np.log(a2)) / a2 + a1 / 2)
assert abs(deficit_energy / leading - 1) < 1e-4

# ---------- worked example ----------
variance_N = area * trap_density * kT * (x2 - x1)
hb2_2m = hartree_eV * bohr_A**2 / 2
print(f"barrier U = {barrier_eV:.1f} eV")
print(f"effective mass m = {mass:.1f} electron masses")
print(f"trap depths x1, x2 = {x1:.0f}, {x2:.0f} angstrom")
print(f"shortest time tau1 = {tau1:.1e} s")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"area A = {area:.1e} angstrom^2")
print(f"trap density N = {trap_density:.1e} 1/(eV angstrom^3)")
print(f"hbar^2/(2 m_e) = {hb2_2m:.4f} eV angstrom^2")
print(f"decay constant 2 kappa = {decay:.4f} 1/angstrom")
print(f"L = ln(tau2/tau1) = {L:.3f}")
print(f"longest time tau2 = {tau2:.1f} s")
print(f"lower cutoff f1 = {f1:.3e} Hz")
print(f"upper cutoff f2 = {f2:.3e} Hz")
print(f"decades between cutoffs = {np.log10(f2 / f1):.2f}")
print(f"centre sqrt(f1 f2) = {f_mid:.2f} Hz")
print("ratio S f L/variance and local exponent, single-energy model:")
for name, f in (("f1/10", f1 / 10), ("f1", f1), ("10 f1", 10 * f1),
                ("100 f1", 100 * f1), ("centre", f_mid),
                ("f2/100", f2 / 100), ("f2/10", f2 / 10),
                ("f2", f2), ("10 f2", 10 * f2)):
    print(f"  {name}: ratio {f * L * depth_sum(f):.5f}, "
          f"exponent {exponent_numeric(f):.4f}")
print(f"total power / variance = {power:.8f}")
for d, value in zip(tilts, tilted):
    print(f"central exponent for density tau^(-1{d:+.1f}) = {value:.4f}")
print(f"depth sensed at 1 Hz, single-energy model = {x_sensed:.2f} angstrom")
print(f"depth per decade of tau = {decade_depth:.3f} angstrom")
print(f"share of S from the central decade, single-energy model = {share:.4f}")
print("ratio to central law, traps spread in energy:")
for name, f in (("f1", f1), ("10 f1", 10 * f1), ("100 f1", 100 * f1),
                ("centre", f_mid), ("f2", f2)):
    ratio = depth_energy_sum(f) * decay * f / (area * trap_density * kT)
    print(f"  {name}: {ratio:.5f}")
print(f"variance of trapped number = {variance_N:.1f}")
print(f"variance per decade of tau = {variance_N * np.log(10) / L:.1f}")
print(f"S_N(1 Hz), central 1/f law = {S_central:.3f} 1/Hz")
print(f"S_N(1 Hz), full sum = {S_full:.3f} 1/Hz")
print(f"relative deficit at 1 Hz, full sum = {deficit_energy:.3e}")
print(f"relative deficit at 1 Hz, leading term = {leading:.3e}")
print("success")
```

Output:

```
barrier U = 3.0 eV
effective mass m = 0.5 electron masses
trap depths x1, x2 = 0, 20 angstrom
shortest time tau1 = 1.0e-08 s
temperature = 300 K
thermal energy kT = 0.02585 eV
area A = 1.0e+10 angstrom^2
trap density N = 1.0e-07 1/(eV angstrom^3)
hbar^2/(2 m_e) = 3.8100 eV angstrom^2
decay constant 2 kappa = 1.2549 1/angstrom
L = ln(tau2/tau1) = 25.098
longest time tau2 = 794.4 s
lower cutoff f1 = 2.003e-04 Hz
upper cutoff f2 = 1.592e+07 Hz
decades between cutoffs = 10.90
centre sqrt(f1 f2) = 56.47 Hz
ratio S f L/variance and local exponent, single-energy model:
  f1/10: ratio 0.06345, exponent 0.0066
  f1: ratio 0.50000, exponent 0.3634
  10 f1: ratio 0.93655, exponent 0.9327
  100 f1: ratio 0.99363, exponent 0.9936
  centre: ratio 1.00000, exponent 1.0000
  f2/100: ratio 0.99363, exponent 1.0064
  f2/10: ratio 0.93655, exponent 1.0673
  f2: ratio 0.50000, exponent 1.6366
  10 f2: ratio 0.06345, exponent 1.9934
total power / variance = 1.00000000
central exponent for density tau^(-1-0.2) = 0.8000
central exponent for density tau^(-1+0.2) = 1.2000
depth sensed at 1 Hz, single-energy model = 13.21 angstrom
depth per decade of tau = 1.835 angstrom
share of S from the central decade, single-energy model = 0.6100
ratio to central law, traps spread in energy:
  f1: 0.27936
  10 f1: 0.78965
  100 f1: 0.96432
  centre: 0.99997
  f2: 0.72064
variance of trapped number = 517.0
variance per decade of tau = 47.4
S_N(1 Hz), central 1/f law = 20.601 1/Hz
S_N(1 Hz), full sum = 20.576 1/Hz
relative deficit at 1 Hz, full sum = 1.214e-03
relative deficit at 1 Hz, leading term = 1.214e-03
success
```
